# Helices from strips cut obliquely to a film's rolling direction: verification in Python

```python
# RESULT UNDER TEST: a strip cut at angle phi from the rolling direction e1 of a
# film that prefers a cylinder of radius R forms a helix of radius R and pitch
# 2 pi R tan(phi), provided that it keeps e1 as its rolling direction and that
# sqrt(R t) << width < 2 pi R sin(phi). With equal misfit in both directions, only
# elastic anisotropy (excess > 0 below) holds the rolling direction, and the width
# needed for a given accuracy grows as excess falls.
# Symbols: t thickness, misfit = free in-plane expansion of the lower layer,
# k0 free biaxial curvature, Q plane-stress stiffness (GPa), lengths in nm,
# k and q = normal curvature and twist of the surface along the strip axis.
# Film normal points to the roll axis; negative pitch means left-handed.
import numpy as np
import sympy as sp
from scipy.integrate import solve_ivp
from scipy.optimize import minimize
from numpy.polynomial.legendre import Legendre, leggauss


def measured_helix(k, q):
    """Integrate the moving frame, then measure radius and signed pitch."""
    def rate(s, state):
        tangent, across, normal = state[3:6], state[6:9], state[9:12]
        return np.concatenate([tangent, k * normal, q * normal,
                               -k * tangent - q * across])
    start = np.concatenate([np.zeros(3), np.eye(3).ravel()])
    s = np.linspace(0, 8 / np.hypot(k, q), 400)
    sol = solve_ivp(rate, (0, s[-1]), start, t_eval=s, method="DOP853",
                    rtol=1e-11, atol=1e-12)
    points, normals = sol.y[:3].T, sol.y[9:12].T
    axis = np.linalg.svd(normals, full_matrices=False)[2][-1]
    if np.dot(np.cross(normals[0], normals[5]), axis) < 0:
        axis = -axis
    first = normals[0] - axis * np.dot(normals[0], axis)
    first /= np.linalg.norm(first)
    second = np.cross(axis, first)
    a, b = points @ first, points @ second
    fit = np.linalg.lstsq(np.c_[2 * a, 2 * b, np.ones_like(a)],
                          a * a + b * b, rcond=None)[0]
    radius = np.sqrt(fit[2] + fit[0]**2 + fit[1]**2)
    angle = np.unwrap(np.arctan2(normals @ second, normals @ first))
    pitch = 2 * np.pi * np.polyfit(angle, points @ axis, 1)[0]
    return radius, pitch


def helix_from_curvature(k, q):
    return k / (k * k + q * q), 2 * np.pi * q / (k * k + q * q)


# --- geometry: helix measured on the integrated curve, unit cylinder ---
for degrees in (-50, 10, 30, 45, 75):
    p = np.radians(degrees)
    r_num, p_num = measured_helix(np.cos(p)**2, -np.sin(p) * np.cos(p))
    assert abs(r_num - 1) < 1e-6
    assert abs(p_num + 2 * np.pi * np.tan(p)) < 1e-5
assert np.allclose(measured_helix(0.9, 0.35),
                   helix_from_curvature(0.9, 0.35), rtol=1e-6)

# --- the rolled strip keeps all lengths and has the stated curvatures ---
x, y, p, rad = sp.symbols("x y p rad", positive=True)
u = x * sp.cos(p) - y * sp.sin(p)
v = x * sp.sin(p) + y * sp.cos(p)
surface = sp.Matrix([rad * sp.sin(u / rad), v, rad - rad * sp.cos(u / rad)])
sx, sy = surface.diff(x), surface.diff(y)
inward = sp.Matrix([-sp.sin(u / rad), 0, sp.cos(u / rad)])
identities = [sx.dot(sx) - 1, sy.dot(sy) - 1, sx.dot(sy),
              sx.diff(x).dot(inward) - sp.cos(p)**2 / rad,
              sx.diff(y).dot(inward) + sp.sin(p) * sp.cos(p) / rad,
              sy.diff(y).dot(inward) - sp.sin(p)**2 / rad]
assert all(sp.simplify(expr) == 0 for expr in identities)

# --- example input: rough values for a (001) InGaAs/GaAs bilayer ---
c11, c12, c44 = 119.0, 54.0, 59.0
h1, h2, misfit = 10.0, 10.0, 0.007
t = h1 + h2
phi = np.radians(30.0)
width, length = 3000.0, 50000.0

# plane-stress stiffness by removing the out-of-plane strain
full = np.array([[c11, c12, 0, c12], [c12, c11, 0, c12],
                 [0, 0, c44, 0], [c12, c12, 0, c11]])
Q = full[:3, :3] - np.outer(full[:3, 3], full[3, :3]) / full[3, 3]
biaxial = Q[0, 0] + Q[0, 1]
k0 = 6 * misfit * h1 * h2 / t**3
R = Q[0, 0] / (k0 * biaxial)
pitch = 2 * np.pi * R * np.tan(phi)


def layered_fit(modes, layers):
    """Minimize layer energy over mid-plane strain and curvature amplitudes."""
    modes = np.asarray(modes, float).reshape(3, -1)
    chol = np.linalg.cholesky(Q).T
    rows, target = [], []
    nodes, weights = leggauss(4)
    for low, high, free_strain, stiffness in layers:
        for node, weight in zip(nodes, weights):
            z = (low + high) / 2 + node * (high - low) / 2
            scale = np.sqrt(weight * (high - low) / 2 * stiffness)
            rows.append(scale * chol @ np.hstack([np.eye(3), -z * modes]))
            target.append(scale * chol @ np.array([free_strain] * 2 + [0]))
    A, b = np.vstack(rows), np.concatenate(target)
    sol = np.linalg.lstsq(A, b, rcond=None)[0]
    return sol[:3], sol[3:], 0.5 * np.sum((A @ sol - b)**2)


def roll_mode(psi):
    c, s = np.cos(psi), np.sin(psi)
    return [c * c, s * s, 2 * c * s]


bilayer = [(-t / 2, -t / 2 + h1, misfit, 1), (-t / 2 + h1, t / 2, 0, 1)]
mid_strain, free_curvature, _ = layered_fit(np.eye(3), bilayer)
assert np.allclose(free_curvature, [k0, k0, 0], atol=1e-9 * k0 + 1e-15)
flat_energy = layered_fit(np.zeros((3, 0)), bilayer)[2]
excess = (Q[0, 1] + 2 * Q[2, 2] - Q[0, 0]) / 2
angles = np.radians(np.arange(0, 91, 5))
gains = []
for psi in angles:
    _, amplitude, energy = layered_fit(roll_mode(psi), bilayer)
    modulus = Q[0, 0] + excess * np.sin(2 * psi)**2
    assert abs(amplitude[0] * modulus / (k0 * biaxial) - 1) < 1e-8
    gain = t**3 * k0**2 * biaxial**2 / (24 * modulus)
    assert abs((flat_energy - energy) / gain - 1) < 1e-7
    gains.append(flat_energy - energy)
assert np.isclose(gains[0], gains[-1]) and max(gains[1:-1]) < gains[0]
R_numeric = 1 / layered_fit(roll_mode(0), bilayer)[1][0]
assert abs(R_numeric / R - 1) < 1e-8

# --- overlap limit: count how often sampled cylinder points are covered ---
width_limit = 2 * np.pi * R * np.sin(phi)
rng = np.random.default_rng(1)
around = rng.uniform(0, 2 * np.pi * R, 20000)
along = rng.uniform(0, pitch, 20000)
turn = np.arange(-4, 5)[:, None]
offset = -(around + 2 * np.pi * R * turn) * np.sin(phi) + along * np.cos(phi)
cover = [np.sum(abs(offset) <= f * width_limit / 2, axis=0).max()
         for f in (0.98, 1.02)]
assert cover == [1, 2]

# --- strain across a screw-symmetric strip: second derivative = -(k b - q^2) ---
k_t, q_t, b_t, step = 0.8, -0.5, 0.6, 1e-3


def line_stretch(yy):
    place = np.array([0, yy, b_t * yy * yy / 2])
    return np.linalg.norm(np.array([1, 0, 0])
                          + np.cross([q_t, -k_t, 0], place))


second_diff = (line_stretch(step) - 2 * line_stretch(0)
               + line_stretch(-step)) / step**2
assert abs(second_diff + k_t * b_t - q_t**2) < 1e-5

# --- finite-width strip: minimize bending plus stretching energy ---
c, s = np.cos(phi), np.sin(phi)
to_crystal = np.array([[c * c, s * s, -c * s], [s * s, c * c, c * s],
                       [2 * c * s, -2 * c * s, c * c - s * s]])
Q_strip = to_crystal.T @ Q @ to_crystal
young_strip = 1 / np.linalg.inv(Q_strip)[0, 0]
chol_strip = np.linalg.cholesky(Q_strip).T
xi, wt = leggauss(80)
wt = wt / 2
root = np.sqrt(wt)


def make_basis(count):
    polys = [Legendre.basis(2 * j) for j in range(count)]
    shape = np.array([f(xi) for f in polys]).T
    height = np.array([f.integ(2, lbnd=0)(xi) for f in polys]).T
    return shape, height - wt @ height


BASIS = make_basis(32)
parabola = xi**2 / 2 - wt @ (xi**2 / 2)


def strip_state(w, near=True, basis=BASIS):
    """Return radius, signed pitch (nm) and scaled energy of the strip."""
    shape, height = basis
    stretch = np.sqrt(12 * young_strip) * k0 * w * w / (4 * t)

    def energy(kq):
        k, q = kq
        fixed = chol_strip @ np.array([k - 1, -1, 2 * q])
        A = np.vstack([root[:, None] * chol_strip[i, 1] * shape
                       for i in range(3)]
                      + [stretch * k * root[:, None] * height])
        b = np.concatenate([-root * fixed[i] for i in range(3)]
                           + [stretch * q * q * root * parabola])
        sol = np.linalg.lstsq(A, b, rcond=None)[0]
        return 0.5 * np.sum((A @ sol - b)**2)

    kc = 1 / (R * k0)
    guess = [kc * c * c, -kc * s * c] if near else [kc * s * s, kc * s * c]
    best = minimize(energy, guess, method="Nelder-Mead",
                    options=dict(xatol=1e-7, fatol=1e-10, maxiter=400))
    r, pit = helix_from_curvature(*(best.x * k0))
    return r, pit, best.fun


widths = [40.0, 1000.0, width, 12000.0, 24000.0]
states = {w: strip_state(w) for w in widths}
ring = states[40.0]
assert abs(ring[0] * k0 - 1) < 0.01 and abs(ring[1] * k0) < 0.07
error = {w: abs(states[w][1]) / pitch - 1 for w in widths}
assert abs(error[24000.0]) < 0.04
assert 1.7 < error[12000.0] / error[24000.0] < 2.3
coarse = strip_state(width, basis=make_basis(22))
assert np.allclose(coarse[:2], states[width][:2], rtol=1e-3)
other = strip_state(width, near=False)
assert other[1] > 0 > states[width][1]
assert states[width][2] < other[2]

# --- other neglected effects ---
soft = [(-t / 2, -t / 2 + h1, misfit, 0.95), (-t / 2 + h1, t / 2, 0, 1)]
R_soft = 1 / layered_fit(roll_mode(0), soft)[1][0]
face_stress, skin = 0.1, 0.1
skin_strain = -face_stress / (biaxial * skin)
skinned = [bilayer[0], (-t / 2 + h1, t / 2 - skin, 0, 1),
           (t / 2 - skin, t / 2, skin_strain, 1)]
surface_change = 6 * face_stress / (biaxial * t**2) / k0
skin_change = layered_fit(roll_mode(0), skinned)[1][0] * R - 1
assert abs(skin_change / surface_change - 1) < 0.02
cut_change = np.tan(phi + np.radians(1)) / np.tan(phi) - 1

print(f"C11, C12, C44 (rough): {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"layer thicknesses: {h1:.0f}, {h2:.0f} nm; misfit {100*misfit:.2f} %")
print(f"strip angle phi: {np.degrees(phi):.1f} deg")
print(f"strip width, length: {width:.0f}, {length:.0f} nm")
print(f"Q11, Q12, Q66: {Q[0,0]:.2f}, {Q[0,1]:.2f}, {Q[2,2]:.2f} GPa")
print(f"biaxial modulus B: {biaxial:.2f} GPa")
print(f"modulus excess D: {excess:.2f} GPa")
print(f"free curvature k0: {k0:.4e} 1/nm")
print(f"free biaxial radius 1/k0: {1/k0:.1f} nm")
print(f"roll radius R, formula: {R:.1f} nm")
print(f"roll radius R, energy minimum: {R_numeric:.1f} nm")
print(f"energy gain rolling along <100>: {1e3*gains[0]:.3f} mJ/m2")
print(f"energy gain rolling along <110>: {1e3*gains[9]:.3f} mJ/m2")
r_num, p_num = measured_helix(R * 0 + c * c, -s * c)
print(f"integrated helix radius: {r_num*R:.1f} nm")
print(f"integrated signed pitch: {p_num*R:.1f} nm")
print(f"pitch 2 pi R tan phi: {pitch:.1f} nm = {pitch/1000:.2f} um")
print(f"strip length per turn: {2*np.pi*R/c:.1f} nm")
print(f"number of turns: {length*c/(2*np.pi*R):.2f}")
print(f"coil length along axis: {length*s:.0f} nm")
print(f"edge length sqrt(R t): {np.sqrt(R*t):.1f} nm")
print(f"overlap limit 2 pi R sin phi: {width_limit:.1f} nm")
print("finite-width model: width, radius, signed pitch (nm), pitch change")
for w in widths:
    r, pit, _ = states[w]
    print(f"  {w:.0f}, {r:.1f}, {pit:.1f}, {100*error[w]:.1f} %")
lead = np.degrees(np.arctan(abs(states[width][1]) / (2*np.pi*states[width][0])))
print(f"helix angle at working width: {lead:.2f} deg")
print(f"radius change at working width: {100*(states[width][0]/R-1):.2f} %")
print(f"scaled energy, roll near [100]: {states[width][2]:.3f} GPa")
print(f"scaled energy, roll near [010]: {other[2]:.3f} GPa")
print(f"pitch of the [010] state: {other[1]:.1f} nm")
print(f"uniform mid-surface strain: {100*mid_strain[0]:.3f} %")
print(f"R change, all alloy stiffness constants 5 % lower: {100*(R_soft/R-1):.3f} %")
print(f"curvature change, 0.1 N/m face stress: {100*surface_change:.2f} %")
print(f"pitch change, 1 deg cutting error: {100*cut_change:.2f} %")
print("all assertions hold")
```

It prints:

```
C11, C12, C44 (rough): 119, 54, 59 GPa
layer thicknesses: 10, 10 nm; misfit 0.70 %
strip angle phi: 30.0 deg
strip width, length: 3000, 50000 nm
Q11, Q12, Q66: 94.50, 29.50, 59.00 GPa
biaxial modulus B: 123.99 GPa
modulus excess D: 26.50 GPa
free curvature k0: 5.2500e-04 1/nm
free biaxial radius 1/k0: 1904.8 nm
roll radius R, formula: 1451.6 nm
roll radius R, energy minimum: 1451.6 nm
energy gain rolling along <100>: 14.948 mJ/m2
energy gain rolling along <110>: 11.674 mJ/m2
integrated helix radius: 1451.6 nm
integrated signed pitch: -5266.0 nm
pitch 2 pi R tan phi: 5266.0 nm = 5.27 um
strip length per turn: 10532.0 nm
number of turns: 4.75
coil length along axis: 25000 nm
edge length sqrt(R t): 170.4 nm
overlap limit 2 pi R sin phi: 4560.5 nm
finite-width model: width, radius, signed pitch (nm), pitch change
  40, 1904.8, -0.0, -100.0 %
  1000, 1634.2, -4103.0, -22.1 %
  3000, 1495.7, -4947.5, -6.0 %
  12000, 1461.5, -5190.8, -1.4 %
  24000, 1456.5, -5228.7, -0.7 %
helix angle at working width: 27.76 deg
radius change at working width: 3.04 %
scaled energy, roll near [100]: 40.656 GPa
scaled energy, roll near [010]: 42.202 GPa
pitch of the [010] state: 15308.5 nm
uniform mid-surface strain: 0.350 %
R change, all alloy stiffness constants 5 % lower: 0.016 %
curvature change, 0.1 N/m face stress: 2.30 %
pitch change, 1 deg cutting error: 4.07 %
all assertions hold
```
